# Coherent Current Through Two Singly Occupied Traps at Large Bias: test program

```python
"""
Large-bias current through two coherently coupled spinless traps in series,
with at most one electron on the pair (Stoof-Nazarov current):

  I/e = t^2 GR / ( t^2 (2 + GR/GL) + GR^2/4 + w^2 )

t  = tunnelling amplitude / hbar      w  = (level 1 - level 2) / hbar
GL = filling rate of trap 1           GR = emptying rate of trap 2
gphi = extra pure dephasing rate of the coherence between the traps
Model tests use hbar = 1; the example uses ps, eV, nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar


def unit(n, to, frm):
    m = np.zeros((n, n), complex)
    m[to, frm] = 1.0
    return m


def liouvillian(h, jumps):
    """Generator acting on the row-major flattened density matrix."""
    one = np.eye(len(h))
    gen = -1j * (np.kron(h, one) - np.kron(one, h.T))
    for rate, a in jumps:
        aa = a.conj().T @ a
        gen = gen + rate * (np.kron(a, a.conj())
                            - 0.5 * np.kron(aa, one) - 0.5 * np.kron(one, aa.T))
    return gen


def pair_current(t, w, GL, GR, gphi=0.0, f_one=1.0, f_two=0.0):
    """Particle current from the stationary state; states: empty, 1, 2, both.
    f_one, f_two: left-electrode occupation at the energy needed to fill
    trap 1 when trap 2 is empty or full."""
    h = np.zeros((4, 4), complex)
    h[1, 1], h[2, 2], h[1, 2], h[2, 1] = w / 2, -w / 2, t, t
    jumps = [(GL * f_one, unit(4, 1, 0)), (GL * (1 - f_one), unit(4, 0, 1)),
             (GL * f_two, unit(4, 3, 2)), (GL * (1 - f_two), unit(4, 2, 3)),
             (GR, unit(4, 0, 2)), (GR, unit(4, 1, 3)),
             (2 * gphi, unit(4, 2, 2))]
    gen = liouvillian(h, jumps)
    rows = np.vstack([gen, np.eye(4).reshape(1, 16)])
    rhs = np.zeros(17, complex)
    rhs[-1] = 1.0
    rho = np.linalg.lstsq(rows, rhs, rcond=None)[0].reshape(4, 4)
    assert np.max(np.abs(gen @ rho.ravel())) < 1e-9
    return GR * (rho[2, 2] + rho[3, 3]).real


def formula_current(t, w, GL, GR):
    return t**2 * GR / (t**2 * (2 + GR / GL) + GR**2 / 4 + w**2)


def formula_dephased(t, w, GL, GR, gphi):
    g = GR / 2 + gphi
    transfer = 2 * t**2 * g / (g**2 + w**2)
    return 1 / (1 / transfer + 2 / GR + 1 / GL)


def formula_fwhm(t, GL, GR, gphi=0.0):
    g = GR / 2 + gphi
    return 2 * np.sqrt(g**2 + 2 * t**2 * g * (2 / GR + 1 / GL))


# Many-electron Schroedinger evolution with discrete electrodes.
# Amplitudes: nothing moved; electron on 1 or 2 with hole l; electron r
# delivered with hole l; second electron on 1 or 2 with holes l, l'.
# The second exit is switched off, here and in the master equation.
def schroedinger(t, w, GL, GR, half_band, n, times, dt):
    lev = -half_band + 2 * half_band * (np.arange(n) + 0.5) / n
    vl = np.sqrt(GL * half_band / (np.pi * n))
    vr = np.sqrt(GR * half_band / (np.pi * n))
    e1, e2 = w / 2, -w / 2
    e_lr = lev[None, :] - lev[:, None]
    e_llr = lev[None, None, :] - lev[:, None, None] - lev[None, :, None]

    def rhs(s):
        b0, b1, b2, c, d1, d2 = s
        return [-1j * vl * b1.sum(),
                -1j * ((e1 - lev) * b1 + t * b2 + vl * b0),
                -1j * ((e2 - lev) * b2 + t * b1 + vr * c.sum(axis=1)),
                -1j * (e_lr * c + vr * b2[:, None] + vl * d1.sum(axis=1)),
                -1j * ((e1 + e_llr) * d1 + t * d2
                       + vl * (c[:, None, :] - c[None, :, :])),
                -1j * ((e2 + e_llr) * d2 + t * d1)]

    def add(s, k, a):
        return [x + a * y for x, y in zip(s, k)]

    s = [1.0 + 0j, np.zeros(n, complex), np.zeros(n, complex),
         np.zeros((n, n), complex), np.zeros((n, n, n), complex),
         np.zeros((n, n, n), complex)]
    out, marks = [], [int(round(x / dt)) for x in times]
    for step in range(1, marks[-1] + 1):
        k1 = rhs(s)
        k2 = rhs(add(s, k1, dt / 2))
        k3 = rhs(add(s, k2, dt / 2))
        k4 = rhs(add(s, k3, dt))
        s = [x + dt / 6 * (p + 2 * q + 2 * r + u)
             for x, p, q, r, u in zip(s, k1, k2, k3, k4)]
        if step in marks:
            pop = [np.sum(np.abs(x)**2) for x in s]
            pop[4] /= 2
            pop[5] /= 2
            assert abs(sum(pop) - 1) < 3e-3
            out.append(pop + [np.sum(s[1] * s[2].conj())])
    return np.array(out)


def resolved_master(t, w, GL, GR, times):
    h = np.zeros((6, 6), complex)
    for a in (0, 3):
        h[a + 1, a + 1], h[a + 2, a + 2] = w / 2, -w / 2
        h[a + 1, a + 2] = h[a + 2, a + 1] = t
    gen = liouvillian(h, [(GL, unit(6, 1, 0)), (GR, unit(6, 3, 2)),
                          (GL, unit(6, 4, 3))])
    start = unit(6, 0, 0).ravel()
    out = []
    for x in times:
        rho = (expm(gen * x) @ start).reshape(6, 6)
        out.append(list(np.diag(rho)) + [rho[1, 2]])
    return np.array(out)


mt, mw, mGL, mGR = 0.7, 0.5, 1.0, 0.8
times = [1.0, 2.0, 3.0]
master = resolved_master(mt, mw, mGL, mGR, times)
wave_narrow = schroedinger(mt, mw, mGL, mGR, 10.0, 20, times, 0.02)
wave_wide = schroedinger(mt, mw, mGL, mGR, 20.0, 40, times, 0.01)
err_narrow = np.max(np.abs(wave_narrow - master))
err_wide = np.max(np.abs(wave_wide - master))
# finite band: corrections of relative order rate/(pi * half band)
assert err_wide < 0.04 and err_wide < 0.7 * err_narrow

# Stationary current, width and best exit rate against the formulas
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(40):
    t, GL, GR, gphi = rng.uniform(0.2, 3.0, 4)
    w = rng.uniform(-4, 4)
    a = pair_current(t, w, GL, GR)
    worst = max(worst, abs(a / formula_current(t, w, GL, GR) - 1))
    b = pair_current(t, w, GL, GR, gphi)
    worst = max(worst, abs(b / formula_dephased(t, w, GL, GR, gphi) - 1))
assert worst < 1e-8
for gphi in (0.0, 0.6):
    top = pair_current(mt, 0, mGL, mGR, gphi)
    half = brentq(lambda x: pair_current(mt, x, mGL, mGR, gphi) - top / 2, 0, 30)
    assert abs(2 * half / formula_fwhm(mt, mGL, mGR, gphi) - 1) < 1e-7
best = minimize_scalar(lambda g: -pair_current(mt, mw, mGL, g),
                       bounds=(0.1, 20), method="bounded",
                       options={"xatol": 1e-7}).x
assert abs(best / (2 * np.sqrt(mw**2 + 2 * mt**2)) - 1) < 1e-4
plateau = pair_current(300.0, 0, mGL, mGR)
assert abs(plateau / (mGL * mGR / (2 * mGL + mGR)) - 1) < 1e-4
assert pair_current(mt, 0, mGL, mGR, 0.6) < pair_current(mt, 0, mGL, mGR)
assert pair_current(mt, 9, mGL, mGR, 0.6) > pair_current(mt, 9, mGL, mGR)

# Without the occupation limit the current must equal the scattering integral
def transmission(x):
    den = (x - mw/2 + 0.5j*mGL) * (x + mw/2 + 0.5j*mGR) - mt**2
    return mGL * mGR * mt**2 / abs(den)**2


scattering = quad(transmission, -np.inf, np.inf, limit=300)[0] / (2 * np.pi)
free_pair = pair_current(mt, mw, mGL, mGR, f_two=1.0)
blocked_pair = pair_current(mt, mw, mGL, mGR)
assert abs(free_pair / scattering - 1) < 1e-6
assert abs(free_pair / blocked_pair - 1) > 0.05

# ---------------- Example: two traps in a thin HfO2 film ----------------
hbar = sc.hbar / sc.e * 1e12            # eV ps
kB = sc.k / sc.e                        # eV/K
film, z1, z2 = 5.0, 1.5, 3.5            # nm
sep = z2 - z1
T_eV, GL, GR = 1e-3, 0.2, 0.1           # eV, 1/ps, 1/ps
F0 = 0.1                                # V/nm, equal to 1 MV/cm
mass, depth, perm = 0.2, 2.0, 20.0      # rough values for HfO2
S_typ, phonon = 15.0, 0.07              # rough values for HfO2 vacancies
F_break = 0.4                           # V/nm, rough
temp, side = 4.0, 100.0                 # K, nm
nA = sc.e * 1e12 * 1e9                  # nA per (electron/ps)
t = T_eV / hbar
peak = pair_current(t, 0, GL, GR)
fwhm = hbar * formula_fwhm(t, GL, GR)
assert abs(peak / formula_current(t, 0, GL, GR) - 1) < 1e-7

# Trap splitting: two zero-range wells, root search against leading formula
h2m = sc.hbar**2 / (mass * sc.m_e) / sc.e * 1e18      # eV nm^2
kap = np.sqrt(2 * depth / h2m)
T_est = h2m * kap * np.exp(-kap * sep) / sep
k_even = brentq(lambda k: k - kap - np.exp(-k*sep)/sep, kap/2, 2*kap)
k_odd = brentq(lambda k: k - kap + np.exp(-k*sep)/sep, kap/2, 2*kap)
assert abs(h2m * (k_even**2 - k_odd**2) / 4 / T_est - 1) < 0.02

# Repulsion of the two trapped electrons, screened by film and both metals
coul = sc.e / (4 * np.pi * sc.epsilon_0 * perm) * 1e9  # eV nm
im = np.arange(-4000, 4001) * 2 * film
images = np.sum(1 / np.abs(sep - im) - 1 / np.abs(z1 + z2 - im))
modes = quad(lambda k: 2 * np.sinh(k*z1) * np.sinh(k*(film-z2))
             / np.sinh(k*film), 1e-9, 40, limit=200)[0]
assert abs(images / modes - 1) < 1e-5
U = coul * images
gap = U / 2                             # left Fermi level minus trap level


def with_temperature(T):
    f_one = 1 / (1 + np.exp(-gap / (kB * T)))
    f_two = 1 / (1 + np.exp((U - gap) / (kB * T)))
    return f_one, f_two, pair_current(t, 0, GL, GR, f_one=f_one, f_two=f_two)


f1c, f2c, cold = with_temperature(temp)
f1w, f2w, warm = with_temperature(300.0)
gphi = 1e-3 / hbar
deph_peak = pair_current(t, 0, GL, GR, gphi)
deph_fwhm = hbar * formula_fwhm(t, GL, GR, gphi)

# Direct tunnelling through the film, WKB, cold electrodes; rough, since
# transverse motion is given the free-electron mass in the barrier too
z = np.linspace(0, film, 401)
energy = np.linspace(-1.5, 0, 601)
top_left = depth - gap + F0 * z1
trans = np.array([np.exp(-2 * np.trapezoid(np.sqrt(2*(top_left - F0*z - E)/h2m), z)
                         if hasattr(np, "trapezoid") else
                         -2 * np.trapz(np.sqrt(2*(top_left - F0*z - E)/h2m), z))
                  for E in energy])
supply = np.minimum(-energy, F0 * film)
integral = np.sum((trans * supply)[:-1] + (trans * supply)[1:]) / 2
integral *= energy[1] - energy[0]
leak = sc.e**3 * sc.m_e / (2 * np.pi**2 * sc.hbar**3) * integral
leak *= (side * 1e-9)**2                # A

# Lattice relaxation: ground-state overlap of a displaced oscillator
nb, S_test = 80, 3.0
low = np.diag(np.sqrt(np.arange(1, nb)), 1)
osc = np.diag(np.arange(nb)) + np.sqrt(S_test) * (low + low.T)
overlap = abs(np.linalg.eigh(osc)[1][0, 0])
assert abs(overlap**2 / np.exp(-S_test) - 1) < 1e-6
# each of the two traps contributes exp(-S/2) to the zero-phonon amplitude
t_dressed = t * np.exp(-S_typ)
dressed = formula_current(t_dressed, 0, GL, GR)
S_half = brentq(lambda S: pair_current(t*np.exp(-S), 0, GL, GR) - peak/2, 0, 8)

print("MODEL TESTS (hbar = 1, rates in units of GL)")
print(f"t, w, GL, GR: {mt}, {mw}, {mGL}, {mGR}")
print(f"Largest error, half band 10: {err_narrow:.4f}")
print(f"Largest error, half band 20: {err_wide:.4f}")
print(f"Largest relative error of current formulas: {worst:.1e}")
print(f"Best exit rate found: {best:.4f}")
print(f"Current, at most one electron: {blocked_pair:.5f}")
print(f"Current, two electrons allowed: {free_pair:.5f}")
print(f"Scattering integral: {scattering:.5f}")
print("EXAMPLE: INPUTS")
print(f"Film thickness, trap positions: {film}, {z1}, {z2} nm")
print(f"Tunnelling amplitude T: {T_eV*1e3:.2f} meV")
print(f"Filling rate GL, emptying rate GR: {GL}, {GR} 1/ps")
print(f"Resonant field: {F0*10:.2f} MV/cm; bias {F0*film:.2f} V")
print(f"Rough mass, depth, permittivity: {mass} m_e, {depth} eV, {perm}")
print(f"Temperature: {temp} K")
print("EXAMPLE: RESULTS")
print(f"T/hbar: {t:.4f} 1/ps")
print(f"hbar GL, hbar GR: {hbar*GL*1e3:.4f}, {hbar*GR*1e3:.4f} meV")
print(f"Delay 1/W at resonance: {GR/(4*t*t):.5f} ps")
print(f"Delay 2/GR + 1/GL: {2/GR+1/GL:.3f} ps")
print(f"Peak current: {peak:.5f} electrons/ps = {peak*nA:.3f} nA")
print(f"Full width: {fwhm*1e3:.3f} meV = {fwhm/sep*10:.5f} MV/cm")
for eps in (1e-3, 2e-3, 4e-3):
    cur = pair_current(t, eps / hbar, GL, GR) * nA
    print(f"Detuning {eps*1e3:.0f} meV, field offset "
          f"{eps/sep*10:.4f} MV/cm: {cur:.3f} nA")
print("EXAMPLE: NEGLECTED EFFECTS")
print(f"T estimated from mass and depth (equal wells, no field): {T_est*1e3:.3f} meV")
print(f"Repulsion U: {U*1e3:.2f} meV; Fermi level above trap: {gap*1e3:.2f} meV")
print(f"T/gap: {T_eV/gap:.3f}; hbar GL/(pi gap): {hbar*GL/(np.pi*gap):.4f}")
print(f"4 K: fillings {f1c:.6f}, {f2c:.1e}; peak {cold*nA:.3f} nA")
print(f"300 K: fillings {f1w:.3f}, {f2w:.3f}; peak {warm*nA:.3f} nA")
print(f"White-noise dephasing at fixed filling, hbar gphi = {hbar*gphi*1e3:.1f} meV: peak "
      f"{deph_peak*nA:.3f} nA, width {deph_fwhm*1e3:.2f} meV")
print(f"Rough direct tunnelling, {side:.0f} nm square: {leak:.1e} A")
print(f"Resonant field / rough breakdown field: {F0/F_break:.2f}")
print(f"Rough Huang-Rhys factor, phonon: {S_typ:.0f}, {phonon*1e3:.0f} meV")
print(f"Relaxation energy per trap: {S_typ*phonon:.2f} eV")
print(f"Zero-phonon factor exp(-S): {np.exp(-S_typ):.2e}")
print(f"Zero-phonon peak current if only T is reduced (GL, GR fixed): {dressed*nA*1e-9:.1e} A")
print(f"Huang-Rhys factor that halves the peak if only T is reduced (GL, GR fixed): {S_half:.2f}")
print("PASS")
```

Running it gives:

```
MODEL TESTS (hbar = 1, rates in units of GL)
t, w, GL, GR: 0.7, 0.5, 1.0, 0.8
Largest error, half band 10: 0.0108
Largest error, half band 20: 0.0066
Largest relative error of current formulas: 1.8e-14
Best exit rate found: 2.2181
Current, at most one electron: 0.21998
Current, two electrons allowed: 0.28970
Scattering integral: 0.28970
EXAMPLE: INPUTS
Film thickness, trap positions: 5.0, 1.5, 3.5 nm
Tunnelling amplitude T: 1.00 meV
Filling rate GL, emptying rate GR: 0.2, 0.1 1/ps
Resonant field: 1.00 MV/cm; bias 0.50 V
Rough mass, depth, permittivity: 0.2 m_e, 2.0 eV, 20.0
Temperature: 4.0 K
EXAMPLE: RESULTS
T/hbar: 1.5193 1/ps
hbar GL, hbar GR: 0.1316, 0.0658 meV
Delay 1/W at resonance: 0.01083 ps
Delay 2/GR + 1/GL: 25.000 ps
Peak current: 0.03998 electrons/ps = 6.406 nA
Full width: 3.163 meV = 0.01581 MV/cm
Detuning 1 meV, field offset 0.0050 MV/cm: 4.576 nA
Detuning 2 meV, field offset 0.0100 MV/cm: 2.464 nA
Detuning 4 meV, field offset 0.0200 MV/cm: 0.866 nA
EXAMPLE: NEGLECTED EFFECTS
T estimated from mass and depth (equal wells, no field): 0.946 meV
Repulsion U: 16.75 meV; Fermi level above trap: 8.38 meV
T/gap: 0.119; hbar GL/(pi gap): 0.0050
4 K: fillings 1.000000, 2.8e-11; peak 6.406 nA
300 K: fillings 0.580, 0.420; peak 5.589 nA
White-noise dephasing at fixed filling, hbar gphi = 1.0 meV: peak 6.323 nA, width 17.84 meV
Rough direct tunnelling, 100 nm square: 5.3e-16 A
Resonant field / rough breakdown field: 0.25
Rough Huang-Rhys factor, phonon: 15, 70 meV
Relaxation energy per trap: 1.05 eV
Zero-phonon factor exp(-S): 3.06e-07
Zero-phonon peak current if only T is reduced (GL, GR fixed): 1.4e-18 A
Huang-Rhys factor that halves the peak if only T is reduced (GL, GR fixed): 3.87
PASS
```
